# Activation volume of domain-wall motion from the field dependence of velocity: verification in Python

```python
"""
Result under test: activation volume of thermally activated wall motion,
    V = (kT / 2 Ps) * d ln v / dE,
where v is wall velocity, E the field along the growing domain, Ps the
spontaneous polarization, k Boltzmann's constant and T temperature.
V is the volume reversed at the saddle of the event that limits the motion.
Tests: (a) drift in a tilted periodic potential, by quadrature;
(b) a disc nucleus whose barrier is maximized numerically;
(c) random nucleation and spreading on large and small wall layers.
SI units are used inside; printed values carry engineering units.
"""
import numpy as np
from math import gamma
from scipy.constants import k, hbar, epsilon_0, pi
from scipy.optimize import brentq, minimize_scalar

MV_CM = 1e8       # V/m in one MV/cm
NM3 = 1e-27       # m^3 in one nm^3
UC_CM2 = 1e-2     # C/m^2 in one uC/cm^2

# Inputs: rough material values and chosen round velocity readings
T = 300.0
Ps = 75 * UC_CM2
E1, E2 = 0.45 * MV_CM, 0.55 * MV_CM
v1, v2 = 1e-3, 1e-2
cell_a, cell_c = 0.39e-9, 0.415e-9
eps_r = 100.0
attempt_frequency = 3e12
breakdown_field = 1.0 * MV_CM
Emid = (E1 + E2) / 2
kT = k * T


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# (a) Wall segment in a tilted periodic potential
barrier_kT = 30.0          # zero-field barrier divided by kT
jump_volume = 1.6 * NM3    # volume swept in one full period


def tilt(E):
    return 2 * Ps * E * jump_volume / kT


def drift_velocity(E, n=600):
    """Stationary drift velocity in units of diffusivity / period."""
    x = np.arange(n) / n
    y = np.linspace(0, 1, n + 1)

    def potential(s):
        return barrier_kT / 2 * (1 - np.cos(2 * pi * s))

    exponent = (potential(x)[:, None]
                - potential(x[:, None] - y[None, :]) - tilt(E) * y)
    weights = np.full(n + 1, 1 / n)
    weights[[0, -1]] /= 2
    integral = np.mean(np.exp(exponent) @ weights)
    return -np.expm1(-tilt(E)) / integral


def stationary_points(E):
    def slope(s):
        return barrier_kT * pi * np.sin(2 * pi * s) - tilt(E)
    return brentq(slope, 0, 0.25), brentq(slope, 0.25, 0.5)


def log_prefactor(E):
    low, top = stationary_points(E)
    return 0.5 * np.log(np.cos(2 * pi * low) * -np.cos(2 * pi * top))


def log_slope(log_function, E):
    h = 1e-3 * E
    return (log_function(E + h) - log_function(E - h)) / (2 * h)


washboard = []
for E in (Emid, 0.02 * MV_CM):
    apparent = kT / (2 * Ps) * log_slope(
        lambda field: np.log(drift_velocity(field)), E)
    low, top = stationary_points(E)
    saddle_volume = jump_volume * (top - low)
    prefactor_part = kT / (2 * Ps) * log_slope(log_prefactor, E)
    back_part = jump_volume / np.expm1(tilt(E))
    predicted = saddle_volume + prefactor_part + back_part
    # Remaining difference: higher-order terms in kT / barrier
    assert abs(apparent / predicted - 1) < 3e-3
    washboard.append((E, apparent, saddle_volume))
assert abs(washboard[0][1] / washboard[0][2] - 1) < 0.02
assert washboard[1][1] / washboard[1][2] > 1.5
assert abs(drift_velocity(Emid, 600) / drift_velocity(Emid, 300) - 1) < 1e-6

# (b) Disc nucleus on the wall; radius in nm during the search
test_edge_energy = 0.1     # J/m^2


def disc_saddle(E):
    def minus_energy(r_nm):
        r = r_nm * 1e-9
        edge = 2 * pi * r * cell_a * test_edge_energy
        gain = 2 * Ps * E * pi * r**2 * cell_a
        return -(edge - gain) / kT
    found = minimize_scalar(minus_energy, bounds=(0.01, 20),
                            method="bounded", options={"xatol": 1e-9})
    return -found.fun * kT, found.x * 1e-9


disc_barrier, disc_radius = disc_saddle(Emid)
disc_volume = pi * disc_radius**2 * cell_a
disc_slope_volume = -log_slope(lambda field: disc_saddle(field)[0],
                               Emid) / (2 * Ps)
assert abs(disc_slope_volume / disc_volume - 1) < 1e-4
assert abs(2 * Ps * Emid * disc_volume / disc_barrier - 1) < 1e-4
assert abs(disc_saddle(2 * Emid)[0] * 2 / disc_barrier - 1) < 1e-6

# (c) Random nucleation and spreading on a periodic square layer
rng = np.random.default_rng(7)


def mean_cover_time(rate, side, runs, points):
    """Mean time at which a point is covered, for unit lateral speed."""
    count = int(4 * rate ** (2 / 3) * side**2) + 5
    total = 0.0
    for _ in range(runs):
        births = np.cumsum(rng.exponential(1 / (rate * side**2), count))
        seeds = rng.random((count, 2)) * side
        probes = rng.random((points, 2)) * side
        gap = np.abs(probes[:, None, :] - seeds[None, :, :])
        gap = np.minimum(gap, side - gap)
        arrival = births + np.sqrt((gap**2).sum(axis=2))
        total += arrival.min(axis=1).mean()
    return total / runs


large_1 = mean_cover_time(1.0, 12.0, 40, 200)
large_8 = mean_cover_time(8.0, 12.0, 40, 200)
small_1 = mean_cover_time(1.0, 0.1, 6000, 4)
small_8 = mean_cover_time(8.0, 0.1, 6000, 4)
large_exponent = np.log(large_1 / large_8) / np.log(8)
small_exponent = np.log(small_1 / small_8) / np.log(8)
# Tolerances cover several standard errors of the random samples
assert abs(large_exponent - 1 / 3) < 0.02
assert abs(small_exponent - 1) < 0.06
assert abs(large_1 / (gamma(4 / 3) * (3 / pi) ** (1 / 3)) - 1) < 0.03

# Worked estimate
log_ratio = np.log(v2 / v1)
slope = log_ratio / (E2 - E1)
V = kT * slope / (2 * Ps)
cell_volume = cell_a**2 * cell_c
merz_field = log_ratio / (1 / E1 - 1 / E2)
merz_velocity = v1 * np.exp(merz_field / E1)
local_V = kT * merz_field / (2 * Ps * Emid**2)

# Nonlinear polarization from a quartic double-well free energy
stiffness = 1 / (2 * epsilon_0 * (eps_r - 1))
roots = np.roots([stiffness / Ps**2, 0, -stiffness, -Emid])
assert np.max(np.abs(roots.imag)) < 1e-9
polarization_step = roots.real.max() - roots.real.min()

print("INPUTS (rough material values, chosen velocities)")
show("Temperature", T, "K")
show("Polarization Ps", Ps / UC_CM2, "uC/cm2")
show("Lower field", E1 / MV_CM, "MV/cm")
show("Upper field", E2 / MV_CM, "MV/cm")
show("Velocity at lower field", v1 * 1e3, "mm/s")
show("Velocity at upper field", v2 * 1e3, "mm/s")
show("Unit-cell volume", cell_volume / NM3, "nm3")
show("Disc thickness", cell_a * 1e9, "nm")
print("ESTIMATE")
show("Thermal energy kT", kT, "J")
show("ln(v2/v1)", log_ratio)
show("Slope d ln v/dE", slope * MV_CM, "cm/MV")
show("Activation volume V", V / NM3, "nm3")
show("Activation volume V", V, "m3")
show("V in unit cells", V / cell_volume)
show("V if log10 is misused", V / np.log(10) / NM3, "nm3")
for name, volume in (("single event", V), ("many nuclei", 3 * V)):
    radius = np.sqrt(volume / (pi * cell_a))
    show(f"Nucleus volume, {name}", volume / NM3, "nm3")
    show(f"Disc radius, {name}", radius * 1e9, "nm")
    show(f"Edge energy, {name}", 2 * Ps * Emid * radius * 1e3, "mJ/m2")
show("Merz activation field", merz_field / MV_CM, "MV/cm")
show("Merz limiting velocity", merz_velocity, "m/s")
show("Merz local V at mid field", local_V / NM3, "nm3")
print("NEGLECTED EFFECTS")
show("Back-jump share of V, upper bound",
     100 / np.expm1(2 * Ps * Emid * V / kT), "%", 2)
show("Share of V from prefactor linear in E",
     100 * kT / (2 * Ps * Emid * V), "%", 3)
show("V error, 20% random error in each v",
     100 * np.sqrt(2) * 0.2 / log_ratio, "%", 3)
show("V error, 1 K heating between readings",
     100 * merz_field / (Emid * T) / log_ratio, "%", 3)
show("V rise if 10% of field is lost", 100 * (1 / 0.9 - 1), "%", 3)
show("V for Ps = 60 uC/cm2", V * Ps / (60 * UC_CM2) / NM3, "nm3")
show("V for Ps = 90 uC/cm2", V * Ps / (90 * UC_CM2) / NM3, "nm3")
show("Relative permittivity, rough", eps_r)
show("Nonlinear change of polarization step",
     100 * (polarization_step / (2 * Ps) - 1), "%", 2)
show("Attempt frequency, rough", attempt_frequency / 1e12, "THz")
show("Tunnelling crossover", hbar * attempt_frequency / k, "K", 2)
show("Film breakdown field, rough", breakdown_field / MV_CM, "MV/cm")
show("Upper field / breakdown field", E2 / breakdown_field)
print("TESTS")
for E, apparent, saddle_volume in washboard:
    print(f"Periodic potential, {E / MV_CM:.2f} MV/cm: slope volume "
          f"{apparent / NM3:.4f}, saddle volume {saddle_volume / NM3:.4f} nm3")
print(f"Disc, edge {test_edge_energy * 1e3:.0f} mJ/m2: slope volume "
      f"{disc_slope_volume / NM3:.4f}, saddle volume "
      f"{disc_volume / NM3:.4f} nm3")
show("Rate exponent, large layer", large_exponent, "", 3)
show("Rate exponent, small layer", small_exponent, "", 3)
print("finished without a failed check")
```

It prints:

```
INPUTS (rough material values, chosen velocities)
Temperature: 300 K
Polarization Ps: 75 uC/cm2
Lower field: 0.45 MV/cm
Upper field: 0.55 MV/cm
Velocity at lower field: 1 mm/s
Velocity at upper field: 10 mm/s
Unit-cell volume: 0.06312 nm3
Disc thickness: 0.39 nm
ESTIMATE
Thermal energy kT: 4.142e-21 J
ln(v2/v1): 2.303
Slope d ln v/dE: 23.03 cm/MV
Activation volume V: 0.6358 nm3
Activation volume V: 6.358e-28 m3
V in unit cells: 10.07
V if log10 is misused: 0.2761 nm3
Nucleus volume, single event: 0.6358 nm3
Disc radius, single event: 0.7204 nm
Edge energy, single event: 54.03 mJ/m2
Nucleus volume, many nuclei: 1.907 nm3
Disc radius, many nuclei: 1.248 nm
Edge energy, many nuclei: 93.58 mJ/m2
Merz activation field: 5.699 MV/cm
Merz limiting velocity: 316.2 m/s
Merz local V at mid field: 0.6295 nm3
NEGLECTED EFFECTS
Back-jump share of V, upper bound: 0.001 %
Share of V from prefactor linear in E: 8.69 %
V error, 20% random error in each v: 12.3 %
V error, 1 K heating between readings: 1.65 %
V rise if 10% of field is lost: 11.1 %
V for Ps = 60 uC/cm2: 0.7948 nm3
V for Ps = 90 uC/cm2: 0.5298 nm3
Relative permittivity, rough: 100
Nonlinear change of polarization step: -0.53 %
Attempt frequency, rough: 3 THz
Tunnelling crossover: 23 K
Film breakdown field, rough: 1 MV/cm
Upper field / breakdown field: 0.55
TESTS
Periodic potential, 0.50 MV/cm: slope volume 0.6345, saddle volume 0.6409 nm3
Periodic potential, 0.02 MV/cm: slope volume 1.5253, saddle volume 0.7937 nm3
Disc, edge 100 mJ/m2: slope volume 2.1782, saddle volume 2.1782 nm3
Rate exponent, large layer: 0.328
Rate exponent, small layer: 0.997
finished without a failed check
```
